Dear colleague,

A small opening between two pieces of clean metal has a finite conductance even when no electron is scattered near it, because a finite number of electron states fits through the opening. For a spherical Fermi surface of radius $k_F$ and an opening of area $A$, the result derived below is
\begin{equation}
G=\frac{2e^2}{h}\,\frac{k_F^2A}{4\pi}. \label{eq:claim}
\end{equation}
For a circular opening of radius $a$ in a metal of resistivity $\rho$ and mean free path $l$, it is equivalent to $R=4\rho l/(3\pi a^2)$.

\paragraph{Conventions.} The elementary charge $e$ is positive, so an electron carries $-e$. The conductance quantum $G_0=2e^2/h$ includes both spin directions, and $h=2\pi\hbar$. The metal on the left has electrochemical potential $\mu_L$, the one on the right $\mu_R$, and the voltage is defined by $\mu_L-\mu_R=eV$. I count the current $I$ as positive when electrons flow from left to right; the conventional current then points to the left.

\paragraph{Premises.}
\begin{enumerate}
\item Two half-spaces of the same metal, $z<0$ and $z>0$, are separated by an impenetrable screen of zero thickness in the plane $z=0$. The screen has one opening, of area $A$.
\item The electrons are independent and spin-degenerate, with band energy $\varepsilon(\mathbf k)=\varepsilon(-\mathbf k)$ and velocity $\mathbf v=\hbar^{-1}\nabla_{\mathbf k}\varepsilon$. There is no magnetic field.
\item The opening is much wider than the Fermi wavelength. Electrons are therefore treated as wave packets on classical paths: a packet that reaches the opening passes, and one that reaches the screen is turned back.
\item The opening is much smaller than $l$. Collisions close to it are therefore left out, and the last collision before the opening takes place far away, where the electrons are in equilibrium with their own side.
\item The voltage is small, so that the term linear in $V$ is wanted, and the temperature $T$ then tends to zero.
\end{enumerate}

\paragraph{Step 1: who occupies the states in the opening.} Take an electron in the opening with $v_z>0$ and follow it backwards in time. Without a field its path is a straight line that runs into the left half-space and does not meet the screen again. By premise 4 this line ends at a collision deep in the left metal. The state is therefore filled with probability $f(E-\mu_L)$, where $E$ is the total energy, conserved along the path, and
\begin{equation}
f(x)=\frac{1}{e^{x/k_BT}+1}.
\end{equation}
By the same argument a state with $v_z<0$ is filled with probability $f(E-\mu_R)$.

The field of a small voltage bends the paths slightly. This can change the side from which a state is filled, but the share of states affected vanishes with $V$. Since each such change is multiplied by the difference of the two occupations, which itself vanishes with $V$, it does not enter the linear conductance.

\paragraph{Step 2: the current.} Each unit volume of metal holds $2\,d^3k/(2\pi)^3$ states in the element $d^3k$, the factor 2 being the spin. The number of electrons crossing a unit area of the opening per unit time is the sum of $v_z$ over occupied states. Hence
\begin{equation}
I=2e\int_A\! d^2r\left[\int_{v_z>0}\!\frac{d^3k}{(2\pi)^3}\,v_z f(E-\mu_L)+\int_{v_z<0}\!\frac{d^3k}{(2\pi)^3}\,v_z f(E-\mu_R)\right].
\end{equation}
Here $E=\varepsilon(\mathbf k)+U(\mathbf r)$, and $U$ is the potential energy in the opening, measured from its value at $V=0$. In the second integral replace $\mathbf k$ by $-\mathbf k$. The energy stays the same by premise 2, while $v_z$ changes sign, so both integrals run over the same states:
\begin{equation}
I=2e\int_A\! d^2r\int_{v_z>0}\!\frac{d^3k}{(2\pi)^3}\,v_z\,\bigl[f(E-\mu_L)-f(E-\mu_R)\bigr]. \label{eq:current}
\end{equation}
States filled equally from both sides cancel.

\paragraph{Step 3: the velocity drops out.} Write $\mathbf k=(\mathbf k_\parallel,k_z)$ and hold $\mathbf k_\parallel$, the part parallel to the screen, fixed. Along the remaining line in $k_z$ the condition $v_z>0$ selects segments on which $\varepsilon$ rises steadily. On each segment $v_z\,dk_z=d\varepsilon/\hbar$, so that $\varepsilon$ can replace $k_z$ as the variable. For any function $F$ of the energy this gives
\begin{equation}
\int_{v_z>0}\!dk_z\,v_z\,F(\varepsilon)=\frac1\hbar\int\! d\varepsilon\;M(\mathbf k_\parallel,\varepsilon)\,F(\varepsilon),
\end{equation}
where $M(\mathbf k_\parallel,\varepsilon)$ is the number of points on the line that have energy $\varepsilon$ and $v_z>0$. A fast state carries more current, but fast states are spaced more widely in energy, and the two factors cancel.

Now define the area
\begin{equation}
S_\perp(\varepsilon)=\int d^2k_\parallel\,M(\mathbf k_\parallel,\varepsilon).
\end{equation}
The prefactor in \eqref{eq:current} becomes $2e/[(2\pi)^3\hbar]=(2e/h)/(2\pi)^2$, and the current takes the form
\begin{equation}
I=\frac{2e}{h}\int_A\! d^2r\int\! dE\;\frac{S_\perp(E-U)}{(2\pi)^2}\,\bigl[f(E-\mu_L)-f(E-\mu_R)\bigr]. \label{eq:landauer}
\end{equation}
For a crystal the $\mathbf k$ integral runs over one primitive cell of reciprocal space, and the contributions of the bands are added.

\paragraph{Step 4: small voltage and low temperature.} Put $\mu_{L}=\mu+eV/2$ and $\mu_R=\mu-eV/2$. The terms of even order in $V$ cancel in the difference of the occupations, so that
\begin{equation}
f(E-\mu_L)-f(E-\mu_R)=eV\left(-\frac{\partial f(E-\mu)}{\partial E}\right)+O(V^3).
\end{equation}
This difference is already of first order. Since $U$ vanishes with $V$, and $S_\perp$ is taken as continuous in energy, $S_\perp(E-U)$ may be replaced by $S_\perp(E)$ at this order. The integral over the opening then gives the factor $A$. As $T\to0$, $-\partial f/\partial E$ becomes a delta function at the Fermi energy $E_F$, and $G=I/V$ is
\begin{equation}
G=\frac{2e^2}{h}\,N,\qquad N=\frac{A\,S_\perp(E_F)}{(2\pi)^2}. \label{eq:general}
\end{equation}
This is the general result. The number $N$ counts one open channel for each cell of size $(2\pi)^2/A$ in the plane of $\mathbf k_\parallel$.

\paragraph{Step 5: what the area means.} Let $\hat{\mathbf n}$ be the unit normal of the Fermi surface, pointing along $\mathbf v$, and let $dS$ be an element of that surface. Its projection on the plane of the screen has area $|n_z|\,dS$. Because $M$ counts each crossing with $v_z>0$ once,
\begin{equation}
S_\perp=\int_{v_z>0}n_z\,dS=\frac12\int|n_z|\,dS, \label{eq:proj}
\end{equation}
where the second form uses $\varepsilon(\mathbf k)=\varepsilon(-\mathbf k)$. The conductance thus measures the projected area of the Fermi surface, and parts that overlap in projection are counted separately.

As a concrete case take an ellipsoid with semi-axes $p$, $q$, $s$ along $x$, $y$, $z$, for a band quadratic in $\mathbf k$. Its surface is described by
\begin{equation}
\mathbf k=(p\sin\theta\cos\varphi,\;q\sin\theta\sin\varphi,\;s\cos\theta).
\end{equation}
The $z$ component of $\partial_\theta\mathbf k\times\partial_\varphi\mathbf k$ gives $n_z\,dS=pq\sin\theta\cos\theta\,d\theta\,d\varphi$. The condition $v_z>0$ selects the upper half, $0\le\theta<\pi/2$, and therefore
\begin{equation}
S_\perp=pq\int_0^{2\pi}\!d\varphi\int_0^{\pi/2}\!\sin\theta\cos\theta\,d\theta=\pi pq.
\end{equation}
The semi-axis $s$ along the current has dropped out. At fixed $p$ and $q$, stretching the Fermi surface along the current leaves the conductance unchanged.

\paragraph{Step 6: the spherical Fermi surface.} For free electrons $p=q=s=k_F$ and $S_\perp=\pi k_F^2$. Inserting this in \eqref{eq:general} gives \eqref{eq:claim}. For a circular opening $A=\pi a^2$, hence
\begin{equation}
N=\frac{(k_Fa)^2}{4},\qquad R=\frac1G=\frac{h}{2e^2}\,\frac{4}{(k_Fa)^2}. \label{eq:circle}
\end{equation}
If you know $k_F$, a measured resistance gives you the radius under the same premises:
\begin{equation}
a=\frac{2}{k_F}\sqrt{\frac{h}{2e^2R}}.
\end{equation}

\paragraph{Step 7: the same opening in two dimensions.} If the electrons move in a plane and the opening is a gap of width $W$ in a line, the density of states in $\mathbf k$ is $2\,d^2k/(2\pi)^2$ and $\mathbf k_\parallel$ has one component. Steps 1 to 4 carry over with $A/(2\pi)^2$ replaced by $W/(2\pi)$ and the projected area replaced by a projected length. For a Fermi circle this length is the diameter $2k_F$, so that
\begin{equation}
G=\frac{2e^2}{h}\,\frac{W}{2\pi}\,2k_F=\frac{2e^2}{h}\,\frac{k_FW}{\pi}. \label{eq:twod}
\end{equation}

\paragraph{Step 8: the form with resistivity and mean free path.} Return to three dimensions and free electrons of mass $m$. The Fermi sphere holds
\begin{equation}
n=\frac{2}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2} \label{eq:density}
\end{equation}
electrons per unit volume. Let the bulk metal have a single relaxation time $\tau$, and let $l=v_F\tau$ with $v_F=\hbar k_F/m$. A weak field of strength $\mathcal E$ shifts the Fermi sphere by $-e\mathcal E\tau/\hbar$ in the steady state. Every electron then gains the mean velocity $-e\mathcal E\tau/m$, and the current density is $ne^2\tau\mathcal E/m$. The resistivity is therefore $\rho=m/(ne^2\tau)$, and multiplication by $l$ gives
\begin{equation}
\rho l=\frac{\hbar k_F}{ne^2}=\frac{3\pi^2\hbar}{e^2k_F^2}. \label{eq:rhol}
\end{equation}
The relaxation time has cancelled, so the product $\rho l$ depends on the electron density alone. With $h=2\pi\hbar$, equation \eqref{eq:circle} reads $R=4\pi\hbar/(e^2k_F^2a^2)$. Replacing $\hbar/(e^2k_F^2)$ by $\rho l/(3\pi^2)$ from \eqref{eq:rhol} yields
\begin{equation}
R=\frac{4\rho l}{3\pi a^2}. \label{eq:sharvin}
\end{equation}
Although $\rho$ and $l$ appear here, the resistance of the opening does not depend on how clean the metal is, as long as premise 4 holds: a longer $l$ lowers $\rho$ in proportion.

\paragraph{Step 9: a check by counting waves.} The number $N$ came from classical paths. It can be compared with a count of quantum channels in a model where the count is simple. Let the two metals be joined by a straight channel with hard walls and rectangular cross-section $L_x\times L_y$, and let its ends cause no reflection. Landauer's formula for independent electrons between equilibrium reservoirs, in linear response at zero temperature, is $G=G_0\sum_jT_j$. Here each propagating mode has transmission $T_j=1$, so $G=G_0N_{\rm ch}$, where $N_{\rm ch}$ is the number of propagating modes.

The modes have transverse part $\sin(\pi ix/L_x)\sin(\pi jy/L_y)$ with $i,j=1,2,\dots$ They propagate at the Fermi energy if $k_z^2>0$, that is, if
\begin{equation}
\frac{i^2}{\alpha^2}+\frac{j^2}{\beta^2}<1,\qquad \alpha=\frac{k_FL_x}{\pi},\quad\beta=\frac{k_FL_y}{\pi}.
\end{equation}
So $N_{\rm ch}$ is the number of integer points inside a quarter ellipse of area $\pi\alpha\beta/4$, points on the axes excluded.

Attach to each such point the unit square to its lower left. These squares do not overlap and lie inside the quarter ellipse, so $N_{\rm ch}\le\pi\alpha\beta/4$. Next admit the points on the axes as well, and attach to each point the unit square to its upper right. These squares cover the quarter ellipse, because rounding both coordinates of an inner point down leads to another inner point. The axes contribute at most $\alpha+\beta+1$ points. Together,
\begin{equation}
\frac{\pi\alpha\beta}{4}-\alpha-\beta-1\;\le\;N_{\rm ch}\;\le\;\frac{\pi\alpha\beta}{4}=\frac{k_F^2L_xL_y}{4\pi}. \label{eq:bounds}
\end{equation}
The upper bound is the $N$ of \eqref{eq:claim} with $A=L_xL_y$. Divided by $\pi\alpha\beta/4$, both bounds tend to 1 when $\alpha$ and $\beta$ grow, so for a channel much wider than the Fermi wavelength the wave count and the classical count agree to leading order. In two dimensions the condition is $i<k_FW/\pi$, and the number of modes differs from $k_FW/\pi$ in \eqref{eq:twod} by at most one.

\paragraph{Numerical illustration.} For your copper point contact of radius $a=5$~nm I use a model metal: free electrons with an assumed density of $80~\mathrm{nm}^{-3}$ and an assumed mean free path of $200$~nm. The numbers below belong to this model and not to copper itself.

Equation \eqref{eq:density} gives $k_F=13.3~\mathrm{nm}^{-1}$ and a Fermi wavelength $2\pi/k_F=0.471$~nm. This wavelength is less than a tenth of the diameter of the opening, and the diameter is less than a tenth of the mean free path, which is the order of lengths that premises 3 and 4 ask for. From \eqref{eq:circle},
\begin{equation}
N=1111,\qquad G=86.0~\mathrm{mS},\qquad R=11.6~\Omega.
\end{equation}
By the other route, \eqref{eq:rhol} gives $\rho l=685~\Omega\,\mathrm{nm}^2$, which for the assumed mean free path means $\rho=3.42~\Omega\,\mathrm{nm}$. Equation \eqref{eq:sharvin} then returns $R=11.6~\Omega$, the same resistance.

For the wave count, take a square hard-wall channel with the same cross-sectional area, so that $\alpha=\beta=k_Fa/\sqrt\pi=37.6$. Counting its propagating modes one by one gives $N_{\rm ch}=1074$, which lies between the bounds $1034$ and $1111$ of \eqref{eq:bounds}.